# Doping sensitivity of field-emission contact resistivity at fixed barrier and mass

A tunnelling exponent is a mechanical action divided by $\hbar$, and this nearly fixes how it depends on doping. Consider a metal on an n-type semiconductor with barrier height $\phi$, measured from the Fermi level to the top of the barrier. The donor density $N$ shapes the barrier through Poisson's equation, where it appears as $q^2N/\varepsilon$, an energy divided by a length squared. Here $q>0$ is the elementary charge and $\varepsilon$ the permittivity. If $\phi$ is the only relevant energy, the action has the form $\phi^\alpha(q^2N/\varepsilon)^\beta m^\gamma$, with $m$ the tunnelling mass. Mass has the units energy × time² / length², and action has the units energy × time. Matching powers of energy, time and length gives

$$
\alpha+\beta+\gamma=1,\qquad 2\gamma=1,\qquad -2\beta-2\gamma=0 .
$$

Hence $\gamma=1/2$, $\beta=-1/2$, $\alpha=1$, and the exponent is

$$
S=C\,\frac{\phi}{q\hbar}\sqrt{\frac{m\varepsilon}{N}},
\qquad \frac{dS}{d\ln N}=-\frac S2 .
$$

The number $C$ needs a calculation. So does the effect of a second energy, the height $\xi$ of the Fermi level above the bulk conduction-band edge. With it, dimensional analysis allows $C$ to become a function of $\xi/\phi$, and $\xi$ itself depends on doping.

The quantity sought is

$$
s=\frac{d\ln\rho_c}{d\ln N},
$$

where $\rho_c$ is the zero-bias contact resistivity. The semiconductor is uniformly doped and degenerate, with an isotropic parabolic band. $N$ is the net active donor density, equal to the bulk electron density. Both $\phi$ and $m$ stay fixed as $N$ changes. Energies in the formulas are in joules; numerical energies are quoted in eV.

In the depletion approximation no electrons remain in the layer $0<x<W$, with the metal at $x=0$. The upward bending $v(x)$ of the electron energy obeys $v''=q^2N/\varepsilon$, with $v(W)=v'(W)=0$. Two integrations give

$$
v=\frac{q^2N}{2\varepsilon}(W-x)^2 .
$$

At the metal the band edge is $\phi$ above the Fermi level, whereas in the bulk it is $\xi$ below. The total bending is therefore $B=\phi+\xi$, and

$$
W^2=\frac{2\varepsilon B}{q^2N}.
$$

Let $E$ be the energy of motion normal to the interface, measured from the Fermi level. Define $e=\xi+E$, the normal kinetic energy in the bulk, and $a=\phi-E$, the barrier height seen by the electron. Then $a+e=B$. The local band edge is $v-\xi$, so its height above $E$ is $v-e$. The WKB transmission is $D=e^{-S}$, with

$$
S=\frac{2}{\hbar}\int\sqrt{2m(v-e)}\,dx
$$

over the region where the root is real. Put $x=W(1-t)$, so that $v=Bt^2$:

$$
S=\frac{2W\sqrt{2m}}{\hbar}
\int_{\sqrt{e/B}}^1\sqrt{Bt^2-e}\,dt .
$$

It is convenient to define

$$
E_{00}=\frac{q\hbar}{2}\sqrt{\frac{N}{m\varepsilon}} .
$$

Inserting $W$, the prefactor is $4\sqrt{m\varepsilon B/N}/(q\hbar)=2\sqrt B/E_{00}$. Now set $t=\sqrt{e/B}\cosh\theta$. The root becomes $\sqrt e\sinh\theta$ and $dt=\sqrt{e/B}\sinh\theta\,d\theta$. The upper limit $L$ satisfies $\cosh L=\sqrt{B/e}$, hence $\sinh L=\sqrt{a/e}$. Since $\int_0^L\sinh^2\theta\,d\theta=(\sinh L\cosh L-L)/2$,

$$
S=\frac{e(\sinh L\cosh L-L)}{E_{00}}
=\frac{\sqrt{aB}-eL}{E_{00}},
\qquad L=\operatorname{arcsinh}\sqrt{\frac ae}.
$$

When $e\to0$ and $B\to\phi$, this becomes $S=\phi/E_{00}$, so the dimensional constant is $C=2$.

Two derivatives of $g=e(\sinh L\cosh L-L)$ are needed. At fixed $e$, the relation $a=e\sinh^2L$ gives $da=2e\sinh L\cosh L\,dL$. Also $dg=e(\cosh^2L+\sinh^2L-1)dL=2e\sinh^2L\,dL$. Dividing,

$$
\left(\frac{\partial g}{\partial a}\right)_e=\tanh L .
$$

At fixed $a$, the same relation gives $dL/de=-\tanh L/(2e)$. Therefore

$$
\left(\frac{\partial g}{\partial e}\right)_a
=\sinh L\cosh L-L-\frac{\sinh^3L}{\cosh L}
=\tanh L-L ,
$$

where the last equality uses $\cosh^2L-\sinh^2L=1$. Raising $E$ lowers $a$ and raises $e$ by equal amounts, so

$$
\left(\frac{\partial S}{\partial E}\right)_N=-\frac{L}{E_{00}} .
$$

Raising $\xi$ at fixed $E$ and $E_{00}$ changes $e$ alone:

$$
\left(\frac{\partial S}{\partial\xi}\right)_{E,E_{00}}
=\frac{\tanh L-L}{E_{00}}<0 .
$$

The sign has a geometrical cause. The distance from the interface to the turning point is $\sqrt{2\varepsilon/(q^2N)}(\sqrt B-\sqrt e)$. A larger $\xi$ raises $B$ and $e$ equally, and because $e<B$ the difference of the roots shrinks. The electron sees the same barrier height over a shorter distance.

The resistivity follows from a sum over states. Transverse momentum is conserved, and the metal is assumed to have a matching state for each tunnelling electron. The density of states in wavevector space, with spin, is $2/(2\pi)^3$. Using $v_xdk_x=dE/\hbar$ and $d^2k_t=(2\pi m/\hbar^2)dE_t$, with $E_t$ the transverse kinetic energy, the current density is

$$
J=\frac{qm}{2\pi^2\hbar^3}\int dE\,D(E,V)
\int_0^\infty dE_t\,[f(E+E_t-qV)-f(E+E_t)] .
$$

Here $f$ is the Fermi function and positive $V$ raises the semiconductor electrons. The bias also changes $D$ and the lower energy limit, but at $V=0$ both changes multiply a bracket that vanishes. To first order the bracket is $-qVf'$, whose integral over $E_t$ is $qVf(E)$. At zero temperature $f$ is a step, so

$$
\frac1{\rho_c}=\left.\frac{dJ}{dV}\right|_{0}
=\frac{q^2m}{2\pi^2\hbar^3}\,I,\qquad
I=\int_{-\xi}^{0}D(E)\,dE .
$$

The prefactor outside $I$ does not contain $N$, hence $s=-d\ln I/d\ln N$. In a parabolic band $N=(2m\xi)^{3/2}/(3\pi^2\hbar^3)$, so $d\xi/d\ln N=2\xi/3$. Since $E_{00}\propto N^{1/2}$, the exponent at fixed $E$ changes as

$$
\left(\frac{\partial S}{\partial\ln N}\right)_E
=-\frac S2+\frac{2\xi}{3E_{00}}(\tanh L-L).
$$

The lower limit of $I$ also moves down, which adds $(2\xi/3)D_{\rm edge}$ to $dI/d\ln N$, with $D_{\rm edge}=D(-\xi)$. Writing $\langle\cdots\rangle$ for an average over $-\xi<E<0$ with weight $D$, the result is

$$
s=-\frac{\langle S\rangle}{2}
+\frac{2\xi}{3E_{00}}\langle\tanh L-L\rangle
-\frac{2\xi}{3}\frac{D_{\rm edge}}{I}.
$$

No further approximation has been made within the stated model. The first term is the shortening of the barrier by donor charge, the second is the rise of the Fermi level in the band, and the third is the opening of new states at the band bottom. All three are negative.

A closed form follows when most current flows just below the Fermi level. Let the subscript $F$ denote $E=0$, and define $c=L_F/E_{00}$ and $r=\tanh L_F=\sqrt{\phi/B}$. Near $E=0$, $S\simeq S_F-cE$. If $c\xi\gg1$, the lower limit may be sent to $-\infty$, giving $I\simeq D_F/c$. Thus $\ln\rho_c\simeq S_F+\ln c+\text{constant}$. From $\sinh^2L_F=\phi/\xi$ one finds $dL_F/d\ln N=-r/3$, so $d\ln c/d\ln N=-1/2-r/(3L_F)$ and

$$
s\simeq-\frac{S_F}{2}
+\frac{2\xi}{3E_{00}}(r-L_F)-\frac12-\frac{r}{3L_F}.
$$

A simpler form emerges for $\xi\ll\phi$. With $\ell=\ln(4\phi/\xi)$, the expansions $\sqrt{\phi B}\simeq\phi+\xi/2$ and $L_F\simeq\ell/2$ give

$$
S_F\simeq\frac{\phi}{E_{00}}+\frac{\xi}{2E_{00}}(1-\ell).
$$

Now $\xi/E_{00}\propto N^{1/6}$ and $d\ell/d\ln N=-2/3$. Differentiation gives $(1-\ell)/12+1/3$ as the coefficient of $\xi/E_{00}$, so

$$
\frac{dS_F}{d\ln N}\simeq-\frac{\phi}{2E_{00}}
+\frac{\xi}{E_{00}}\left(\frac5{12}-\frac{\ell}{12}\right).
$$

For $\xi\ll\phi$ the coefficient $(5-\ell)/12$ is smaller in magnitude than its counterpart $(1-\ell)/2$ in $S_F$, so the correction matters less for the slope than for the exponent.

The leading law for the resistivity itself is

$$
s\simeq-\frac{\phi}{2E_{00}}
=-\frac{\phi}{q\hbar}\sqrt{\frac{m\varepsilon}{N}} .
$$

At zero temperature its relative error vanishes as $N\to0$. To see this, note that $S$ lies between $S_F$ and $B/E_{00}$, both of which approach $\phi/E_{00}$ in relative terms. The second term of the full law is of order $(\xi/E_{00})\ell$, which tends to zero. The third has magnitude at most $2/3$, because $D\ge D_{\rm edge}$ implies $I\ge\xi D_{\rm edge}$. The leading term meanwhile grows as $N^{-1/2}$. This limit is formal. A lightly doped contact at fixed temperature leaves field emission, and below the Mott density the electrons at zero temperature bind to the donors instead of forming a degenerate gas.

The condition on temperature comes from restoring $f(E)$ in $I$. With $D\simeq D_Fe^{cE}$ and $y=e^{E/k_BT}$,

$$
I\simeq D_Fk_BT\int_0^\infty\frac{y^{ck_BT-1}}{1+y}\,dy
=\frac{D_F}{c}\,\frac{\pi ck_BT}{\sin(\pi ck_BT)} .
$$

The integral converges for $ck_BT<1$. The integrand $Df$ is largest where $ck_BT=1-f$, so its peak crosses the Fermi level at $ck_BT=1/2$. As $ck_BT$ approaches and passes 1, the linear exponent becomes inadequate, and the peak continues to move gradually up towards the top of the barrier. Because $c$ falls with doping, the thermal enhancement falls too, and temperature makes $s$ less negative.

For a worked case take rough values for a non-alloyed contact to n-type GaAs: $\phi=0.80$ eV, $m=0.067m_0$ with $m_0$ the free-electron mass, relative permittivity 12.9 and $N=1.0\times10^{19}$ cm$^{-3}$. These give $E_{00}=0.0632$ eV, $\xi=0.2526$ eV and $W=12.25$ nm. The bending is $B=1.0526$ eV, and the peak field is $2B/(qW)=1.72$ MV/cm. With $L_F=1.3405$, the exponent at the Fermi level is

$$
S_F=\frac{\sqrt{0.80\times1.0526}-0.2526\times1.3405}{0.0632}\simeq9.17 .
$$

The three terms of the full law are

$$
s=-5.044-1.483-0.002=-6.529 .
$$

An independent calculation integrates the barrier on a spatial grid, sums over transverse momentum and takes a finite difference over $\pm0.02$ in $\ln N$. It also gives $-6.529$. In the near-Fermi formula, $c\xi=21.23\times0.2526=5.4$ and $r=0.8718$, so

$$
s\simeq-4.585-1.250-0.500-0.217=-6.55 .
$$

The leading formula gives $-0.80/(2\times0.0632)=-6.33$, about 3% smaller in magnitude than the full result. It is much worse for the resistivity: replacing $S_F=9.17$ by $\phi/E_{00}=12.67$ reduces the transmission by $e^{3.50}\simeq33$. The closeness of the slopes is partly a cancellation. The slope of $S_F$ is $-4.585-1.250=-5.83$, weaker than the leading value by 0.50, while the prefactor $c$ contributes $-0.72$ in the other direction. At this doping $\xi/\phi=0.32$, so the small-$\xi$ expansion serves as a guide only. Two lower densities test the algebra only, since both lie below the Mott density of GaAs, about $2\times10^{16}$ cm$^{-3}$ for a donor Bohr radius of 10 nm. At $10^{16}$ cm$^{-3}$ the expansion and direct differentiation both give $dS_F/d\ln N=-200.52$. At $10^{15}$ cm$^{-3}$ the full zero-temperature $s$ is 1.0013 times the leading value.

A logarithmic slope describes small changes. At zero temperature, with barrier and mass held fixed, a 10% rise in active doping multiplies $\rho_c$ by 0.545; the power law $1.1^s$ predicts 0.537. Under the same conditions, halving the doping raises $\rho_c$ by a factor of 224, whereas $2^{-s}$ gives 92. The slope at half the doping is already $-9.24$. For such a change the leading exponential is the better estimate:

$$
\exp\left[\frac{\phi}{E_{00}}(\sqrt2-1)\right]
=\exp(12.67\times0.4142)\simeq190 .
$$

Chemical doping is a different variable. If the chemical density is $N_{\rm ch}$ and only part of it is active,

$$
\frac{d\ln\rho_c}{d\ln N_{\rm ch}}
=s\,\frac{d\ln N}{d\ln N_{\rm ch}} .
$$

When activation saturates, the last factor tends to zero and added dopant no longer lowers $\rho_c$ through this mechanism.

The fixed barrier is an equally important condition. At fixed $N$ and $E$, a change of $\phi$ changes $a$ alone, so $\partial S/\partial\phi=\tanh L/E_{00}$ and

$$
\left(\frac{\partial\ln\rho_c}{\partial\phi}\right)_N
=\frac{\langle\tanh L\rangle}{E_{00}}=14.1\ \text{eV}^{-1} .
$$

If the barrier drifts with doping, the total slope is $s+(14.1\ \text{eV}^{-1})\,d\phi/d\ln N$. A drift of 10 meV per unit of $\ln N$ shifts it by 0.14. To first order, complete cancellation would need a rise of 0.46 eV per unit of $\ln N$. Strain that varies with doping can alter both $\phi$ and $m$, and the fixed-parameter result then supplies one part of the total derivative.

The WKB prefactor was set to one. A numerical Schrödinger solution for the same parabola, joined abruptly to a free-electron metal whose band bottom lies 5.0 eV below the Fermi level, with the wavefunction and its derivative divided by the local mass continuous at the interface, gives a conductance 1.89 times larger. This factor depends on the matching rule, which for a real metal is only a model. Its slope is $-6.54$, a shift of about 0.02. For this interface the omitted factor matters for $\rho_c$ and hardly at all for $s$.

The model gives $\rho_c=2.0\times10^{-4}$ Ω cm² at zero temperature. Good contacts to heavily doped n-type GaAs reach roughly $10^{-6}$ Ω cm², far below this, but many are alloyed, so their interface and local doping differ from those assumed here. The chosen doping is near the upper end of practical active n-type doping in GaAs. Several assumptions fail appreciably in a real contact, and their effects at zero temperature, with the other inputs held fixed, are:

| Included effect | $\rho_c$ (Ω cm²) | $s$ |
|---|---:|---:|
| Image force | $1.4\times10^{-4}$ | $-6.5$ |
| Nonparabolic band | $5.6\times10^{-5}$ | $-5.5$ |
| Electron screening | $5.8\times10^{-4}$ | $-6.7$ |
| All three | $1.1\times10^{-4}$ | $-5.7$ |

The nonparabolic case uses a two-band dispersion with the room-temperature gap of 1.42 eV (the larger low-temperature gap weakens the effect somewhat), which reduces the decay rate deep in the gap. It makes the largest change in the slope. Screening includes the electrons that remain where the bending is less than $\xi$; they offset donor charge, lower the field and thicken the barrier. The three effects together about halve $\rho_c$ and weaken the slope by 0.9. They do not bring the model near $10^{-6}$ Ω cm².

Temperature was treated separately, in the original parabolic barrier. At 77 K, $ck_BT=0.141$, and the resistivity falls by 3%, with $s=-6.48$. At 300 K, $ck_BT=0.549$; the resistivity is $1.2\times10^{-4}$ Ω cm² and $s=-5.79$. The thermal factor derived above gives an enhancement of 1.74 at 300 K, while the full energy integral gives $2.032/1.212=1.68$. Room temperature is thus still within the convergence condition, but the zero-temperature slope is too strong by about 0.7.

Two further limits concern the material. At 300 K, a rough estimate with the nonparabolic Fermi level places several per cent of the electrons in the L valley, and the higher parabolic Fermi level would place more there; the single-band model ignores this. The mean donor spacing is 4.6 nm, so the depletion width spans fewer than three spacings. A uniform donor charge is then a coarse description, and local fluctuations of the barrier could change both $\rho_c$ and $s$ by amounts not calculated here. Interface states and band-gap narrowing are also left out. The numerical output gives the remaining digits of the quantities used above.

## Computed values

```
Barrier height: 0.80 eV
Effective mass: 0.067 m0; relative permittivity: 12.9
Active doping: 1.00e+19 cm^-3
E00: 0.0632 eV
Fermi level above band edge xi: 0.2526 eV; xi/E00: 4.000
Depletion width: 12.25 nm
Peak field: 1.718 MV/cm
Fermi-level exponent S_F: 9.169; simple phi/E00: 12.668
L_F: 1.3405; r: 0.8718; c=L_F/E00: 21.23 1/eV
Resistivity, full zero-T model: 2.032e-04 ohm cm^2
Resistivity, near-Fermi formula: 1.878e-04 ohm cm^2
Sensitivity, grid finite difference: -6.5293
Sensitivity, exact law: -6.5292
  exponent term: -5.0438
  Fermi-level term: -1.4833
  lower-edge term: -0.00214
Sensitivity, near-Fermi formula: -6.5510
Sensitivity, leading -phi/(2 E00): -6.3338
Exact/leading ratio at 1e15 cm^-3, formal T=0: 1.00134
dS_F/dlnN at 1e16 cm^-3: direct -200.5207, expansion -200.5186
Barrier derivative dln(rho)/dphi: 14.145 1/eV
Barrier rise per unit lnN cancelling s: 0.4616 eV
rho(1.1N)/rho(N): model 0.5446, power law 0.5367
rho(N/2)/rho(N): model 223.96, power law 92.36
Sensitivity at N/2: -9.2385
Wave solution: sensitivity -6.5447, prefactor 1.888
Abrupt-interface WKB prefactor: 1.824
Metal band depth in wave test: 5.0 eV
With image force: rho 1.380e-04 ohm cm^2, sensitivity -6.492
With nonparabolic band: rho 5.643e-05 ohm cm^2, sensitivity -5.470
With electron screening: rho 5.821e-04 ohm cm^2, sensitivity -6.744
With all three: rho 1.068e-04 ohm cm^2, sensitivity -5.673
At 77 K: rho 1.964e-04 ohm cm^2, sensitivity -6.481, c kT 0.141
At 300 K: rho 1.212e-04 ohm cm^2, sensitivity -5.788, c kT 0.549
Band gap used: 1.42 eV; nonparabolic xi: 0.2189 eV
L valley: offset 0.29 eV, density mass 0.56 m0
Estimated L-valley electrons/N at 300 K: 0.067
Mean donor spacing N^(-1/3): 4.64 nm
```
